\section*{A gap does not keep a propagated density matrix sparse}

\section{The claim and the model}

Q: In an insulator the one-particle density matrix decays exponentially with distance, which is the basis of linear-scaling ground-state methods. A weak local kick leaves the gap where it was. I therefore expect the density matrix to keep its sparsity pattern under real-time propagation, with storage fixed at the ground-state value.

A: A solvable model lets us follow the matrix. Take independent electrons of one spin on an infinite chain with orthonormal site states $|j\rangle$ and spacing $a$. I use atomic units, $\hbar=1$, and measure positions in units of $a$ and wave numbers in $1/a$. The Hamiltonian is fixed in time, with no Hartree or exchange-correlation feedback:
\begin{equation}
H=T-\Delta S,\qquad T=-h\sum_j\big(|j\rangle\langle j+1|+|j+1\rangle\langle j|\big),\qquad S|j\rangle=(-1)^j|j\rangle .
\end{equation}
A hop changes the parity of $j$, so $ST=-TS$, and $S^2=1$. Hence $H^2=T^2-\Delta(TS+ST)+\Delta^2=T^2+\Delta^2$. On plane waves $\langle j|k\rangle\propto e^{ikj}$, $-\pi<k\le\pi$, $T$ has the eigenvalue $\epsilon_k=-2h\cos k$, so $|H|=\sqrt{H^2}$ has the eigenvalue
\begin{equation}
E_k=\sqrt{\Delta^2+\epsilon_k^2},\qquad \Delta\le E_k\le W=\sqrt{\Delta^2+4h^2}.
\end{equation}
Since $S|k\rangle=|k+\pi\rangle$ and $\epsilon_{k+\pi}=-\epsilon_k$, $H$ is a traceless $2\times2$ block on each pair $(k,k+\pi)$ with eigenvalues $\pm E_k$. The gap is $2\Delta$, and at half filling the density matrix is the projector on the negative eigenvalues, $P_0=\tfrac12(1-H/|H|)$.

A function $f(|H|)$ depends on $T^2$, which commutes with $S$, and $S|0\rangle=|0\rangle$. Therefore $Sf|0\rangle=fS|0\rangle=f|0\rangle$ and
\begin{equation}
\langle j|Hf(|H|)|0\rangle=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,e^{ikj}(\epsilon_k-\Delta)f(E_k).
\label{me}
\end{equation}
With $f=1/E$ this gives
\begin{equation}
(P_0)_{j0}=\int\frac{dk}{2\pi}e^{ikj}w_v(k),\qquad w_{v}=\tfrac12\Big[1-\frac{\epsilon-\Delta}{E}\Big],\qquad w_c=1-w_v .
\end{equation}

Q: And this decays exponentially, as I said.

A: It does. The function $w_v$ is analytic until $E=0$. At $k=\pm\pi/2+iq$ one has $\cos^2k=-\sinh^2q$, so $E^2=\Delta^2-4h^2\sinh^2q$ vanishes at
\begin{equation}
\sinh q=\Delta/2h .
\end{equation}
The zero of $E^2$ is simple, so $1/E$ diverges as $s^{-1/2}$ along a cut $k=\pm\pi/2+i(q+s)$. Pushing the contour up onto the cuts gives, for large $j$, $e^{-qj}\int_0^\infty s^{-1/2}e^{-sj}ds=e^{-qj}\sqrt{\pi/j}$ times a constant. The diagonal element is also needed. The term $\epsilon/E$ changes sign under $k\to k+\pi$ and integrates to zero, and $E^2=W^2(1-m\sin^2k)$ with $m=4h^2/W^2$, so $p=(P_0)_{00}=\tfrac12[1+(2\Delta/\pi W)K(m)]$, where $K(m)=\int_0^{\pi/2}(1-m\sin^2k)^{-1/2}dk$.

\section{The kicked density matrix}

Q: Now kick site 0 and propagate. What changes?

A: The kick is $\mathcal K=e^{-i\kappa|0\rangle\langle0|}=1+\alpha|0\rangle\langle0|$ with $\alpha=e^{-i\kappa}-1$, because powers of a projector equal the projector. Then $P(t)=U\mathcal KP_0\mathcal K^\dagger U^\dagger$ with $U=e^{-iHt}$. Multiplying out,
\begin{equation}
\mathcal KP_0\mathcal K^\dagger=P_0+\alpha|0\rangle\langle0|P_0+\alpha^*P_0|0\rangle\langle0|+|\alpha|^2p\,|0\rangle\langle0| .
\end{equation}
$U$ commutes with $P_0$. With $\phi=U|0\rangle$, its valence part $\chi=P_0\phi$ and its conduction part $\psi=\phi-\chi$,
\begin{equation}
\delta P=P(t)-P_0=\alpha\,\phi\chi^\dagger+\alpha^*\chi\phi^\dagger+|\alpha|^2p\,\phi\phi^\dagger .
\label{dP}
\end{equation}
From $|1+\alpha|=1$ follows $\alpha+\alpha^*=-|\alpha|^2$. Inserting $\phi=\chi+\psi$ and collecting terms,
\begin{equation}
\delta P=b\,\psi\chi^\dagger+b^*\chi\psi^\dagger-|\alpha|^2(1-p)\,\chi\chi^\dagger+|\alpha|^2p\,\psi\psi^\dagger,\qquad b=\alpha+|\alpha|^2p .
\label{dP2}
\end{equation}
On valence states $H=-|H|$, so $UP_0=e^{+i|H|t}P_0$, and on conduction states the sign is opposite. Equation (\ref{me}) then gives
\begin{equation}
\chi_j=\int\frac{dk}{2\pi}e^{ikj+iE_kt}\,w_v(k),\qquad \psi_j=\int\frac{dk}{2\pi}e^{ikj-iE_kt}\,w_c(k).
\label{cp}
\end{equation}
These are wave packets, one in each band, and $\delta P_{ij}$ is a sum of products of their amplitudes at $i$ and at $j$.

Q: But $P(t)$ is still a projector below a gap.

A: It is the projector below the gap of $\tilde H=U\mathcal KH\mathcal K^\dagger U^\dagger$, which has the spectrum of $H$. The decay argument needed a gap and also a short-ranged Hamiltonian, whose $\epsilon_k$ continues to complex $k$ without growing large. The difference $\mathcal KH\mathcal K^\dagger-H$ sits on site 0 and its neighbours, but $\tilde H-H=U(\mathcal KH\mathcal K^\dagger-H)U^\dagger$ is built from propagated site states such as $\phi$, and its range is the range of the packets.

\section{How fast the packets spread}

Q: Should the gap not confine them?

A: It slows them. With $v=dE/dk$, differentiating $E^2=\Delta^2+4h^2\cos^2k$ gives $2Ev=-8h^2\cos k\sin k$. Using $4h^2\cos^2k=E^2-\Delta^2$ and $4h^2\sin^2k=W^2-E^2$,
\begin{equation}
v^2=\frac{(E^2-\Delta^2)(W^2-E^2)}{E^2}=W^2+\Delta^2-E^2-\frac{W^2\Delta^2}{E^2}.
\label{v2}
\end{equation}
Two positive numbers with the fixed product $W^2\Delta^2$ have their least sum, $2W\Delta$, when they are equal, at $E^2=W\Delta$. So
\begin{equation}
v_{\max}=W-\Delta=\frac{4h^2}{W+\Delta},
\end{equation}
which is $a(W-\Delta)/\hbar$ in ordinary units. It is $2h$ at $\Delta=0$ and tends to $2h^2/\Delta$ for $\Delta\gg h$, and it is positive for every finite gap with $h\neq0$. Differentiating (\ref{v2}) gives $2vE''=(-1+W^2\Delta^2/E^4)\,2Ev$, and once more,
\begin{equation}
E''=\frac{W^2\Delta^2}{E^3}-E,\qquad E'''=-\Big(\frac{3W^2\Delta^2}{E^4}+1\Big)v .
\end{equation}
$E''$ vanishes only at $E^2=W\Delta$, where $E'''=-4v$.

Outside the cone $|j|<v_{\max}t$ an exponential bound survives, with a rate below $q$ and counted from a moving point. For $j>0$ shift $k\to k+i\mu$. Since $\mathrm{Re}\,E^2=\Delta^2+2h^2(1+\cos2k\cosh2\mu)\ge\Delta^2-4h^2\sinh^2\mu$, which is positive for $\mu<q$, no branch point is crossed, and periodicity cancels the vertical sides of the contour. Bounding each factor by its maximum over $k$,
\begin{equation}
|\chi_j|\le C_v\,e^{-\mu|j|+gt},\qquad g=\max_k|\mathrm{Im}\,E(k+i\mu)|,\qquad C_v=\max_k|w_v(k+i\mu)| .
\label{out}
\end{equation}
The same holds for $\psi$ with $w_c$, and for $j<0$ because $E$ and $w$ are even in $k$. The Taylor series gives $\mathrm{Im}\,E=\mu v-\mu^3E'''/6+\dots$, so $g=\mu v_{\max}+\tfrac23\mu^3v_{\max}+\dots$. For $|j|>(1+\eta)v_{\max}t$ a small enough $\mu$ makes the exponent negative and proportional to $t$.

Q: An upper bound does not show that the inside of the cone is filled.

A: Stationary phase does, to leading order at large $t$. $E$ has period $\pi$, so fold (\ref{cp}) onto $0<k<\pi$, where the weight becomes $w_v(k)+(-1)^jw_v(k+\pi)$. Its modulus $A$ is $1+\Delta/E$ for even $j$ and $|\epsilon|/E$ for odd $j$; for $\psi$ the even value is $1-\Delta/E$. The phase $kj+Et$ is stationary at $v=-j/t$. With $u=j/t$, (\ref{v2}) becomes $E^4-(W^2+\Delta^2-u^2)E^2+W^2\Delta^2=0$, which has two roots for $|u|<v_{\max}$. Each root occurs at $k$ and $\pi-k$ with opposite $v$, so one point per root has the right sign. Near it the phase is quadratic, and $|\int e^{itE''s^2/2}ds|=\sqrt{2\pi/t|E''|}$. Dividing by $2\pi$,
\begin{equation}
|\chi_j|\lesssim\sum_{\text{roots}}\frac{A}{\sqrt{2\pi t|E''|}} ,
\label{env}
\end{equation}
with equality where the two phases agree. For $|j|\le(1-\eta)v_{\max}t$, $|E''|$ is bounded away from zero and $A\le2$, so the amplitudes fall as $t^{-1/2}$.

At the front the roots merge at $k_*$, where $v=-v_{\max}$, $E''=0$ and $E'''=4v_{\max}$. With $s=k-k_*$ the phase is a constant plus $s(j-v_{\max}t)+2v_{\max}t\,s^3/3$. Setting $\ell=(2v_{\max}t)^{1/3}$ and using $\mathrm{Ai}(x)=\int e^{i(xy+y^3/3)}dy/2\pi$ with $y=\ell s$,
\begin{equation}
|\chi_j|\simeq \frac{A}{\ell}\,\Big|\mathrm{Ai}\Big(\frac{j-v_{\max}t}{\ell}\Big)\Big| .
\end{equation}
For $\psi$ the phase $kj-Et$ expanded at $v=+v_{\max}$ has the same form. The largest maximum of Ai lies at $x=-1.0188$, so the outermost peak is at $v_{\max}t-1.0188\,\ell$ and its height falls as $t^{-1/3}$.

The weight follows from (\ref{env}). Averaged over a few sites, cross terms between different stationary points oscillate away, except near isolated values of $u$, and $dj=t|E''|\,dk$ turns $\sum_j|\chi_j|^2$ into $\int dk\,\overline{A^2}/2\pi$. The parity average is $\tfrac12[(1\pm\Delta/E)^2+\epsilon^2/E^2]=1\pm\Delta/E$, using $\Delta^2+\epsilon^2=E^2$, with the upper sign for $\chi$. The sum for $\phi$ is the uniform measure $dk/\pi$. To find its velocity distribution put $\theta=2k$ and $R_\pm=(W\pm\Delta)/2$. Then $R_+^2+R_-^2=\Delta^2+2h^2$ and $2R_+R_-=2h^2$, so $E^2=\Delta^2+2h^2+2h^2\cos\theta=|R_++R_-e^{i\theta}|^2$. Write $R_++R_-e^{i\theta}=Ee^{i\beta}$, with $|\beta|<\pi/2$ because the real part is positive, and $\gamma=\theta-\beta$. The imaginary part gives $R_-\sin\theta=E\sin\beta$; after multiplication by $e^{-i\theta}$ it gives $R_+\sin\theta=E\sin\gamma$. Hence
\begin{equation}
v=-\frac{2R_+R_-\sin\theta}{E}=-v_{\max}\sin\gamma,\qquad \sin\beta=r\sin\gamma,\qquad r=\frac{R_-}{R_+}<1 .
\end{equation}
The map $\theta=\gamma+\beta(\gamma)$ is monotonic, since $|d\beta/d\gamma|=r|\cos\gamma|/\sqrt{1-r^2\sin^2\gamma}\le r$. The condition $|v|<\xi v_{\max}$ selects two $\gamma$ intervals of length $2\arcsin\xi$, around $0$ and $\pi$, and $\beta$ rises across the first by as much as it falls across the second. Their total length in $\theta$ is $4\arcsin\xi$ out of $2\pi$:
\begin{equation}
\sum_{|j|<\xi v_{\max}t}|\phi_j|^2\to\frac2\pi\arcsin\xi,\qquad \langle j^2\rangle\to\tfrac12v_{\max}^2t^2 .
\label{arc}
\end{equation}
The second form holds because $|v|/v_{\max}$ is distributed as the sine of a uniform angle. The weight is spread over the whole cone.

\section{Counting elements}

Q: If the elements shrink as they spread, a drop threshold removes them, and the matrix I store stays sparse.

A: That part is right, and it limits the loose statement that the stored count grows. The vectors $\chi$ and $\psi$ are orthogonal, with $\|\chi\|^2=p$ and $\|\psi\|^2=1-p$ at all times by unitarity, so the four terms of (\ref{dP2}) are orthogonal in the Frobenius product. With $|b|^2=|\alpha|^2+|\alpha|^2p(\alpha+\alpha^*)+|\alpha|^4p^2=|\alpha|^2-|\alpha|^4p(1-p)$,
\begin{align}
F^2=\sum_{ij}|\delta P_{ij}|^2&=2|b|^2p(1-p)+2|\alpha|^4p^2(1-p)^2\nonumber\\
&=2|\alpha|^2p(1-p)=8\sin^2(\kappa/2)\,p(1-p),
\end{align}
where $|\alpha|^2=2-2\cos\kappa$. Each element above a threshold $\tau$ uses more than $\tau^2$ of this constant, so their number obeys $n_\tau\le F^2/\tau^2$. The largest elements, products of two front amplitudes, fall as $t^{-2/3}$ at leading order, so $n_\tau$ eventually reaches zero. What has then been dropped is the whole response.

The count that measures cost is $n_\varepsilon$, the least number of elements that hold $(1-\varepsilon)F^2$. Call the square $|i|,|j|\le(1-\eta)v_{\max}t$ the core. By (\ref{env}) and (\ref{dP2}), $|\delta P_{ij}|\le C_\eta/t$ there. An element outside the core has one index outside it, and since $1\pm\Delta/E\le2$ the weight of $\chi$ or $\psi$ outside is at most $1-(2/\pi)\arcsin(1-\eta)$ at large $t$. The weight of $\delta P$ outside the core is therefore $\delta_\eta F^2$ with $\delta_\eta\to0$ as $\eta\to0$. Any $n$ elements hold at most $nC_\eta^2/t^2+\delta_\eta F^2$. Choosing $\eta$ so that $\delta_\eta<1-\varepsilon$,
\begin{equation}
\frac{(1-\varepsilon-\delta_\eta)F^2}{C_\eta^2}\,t^2\;\le\; n_\varepsilon\;\le\;\big[2(1+\eta)v_{\max}t+1\big]^2 ,
\end{equation}
where the upper bound holds at large $t$ because (\ref{out}) leaves exponentially little weight outside the larger square. At fixed relative accuracy of the response, site-basis storage in this chain grows as $t^2$. On a chain of $N$ sites this adds to the $O(N)$ elements of $P_0$ a block whose size does not depend on $N$, until the cone reaches the ends.

\section{Numbers}

Q: How large is this in practice?

A: Take round model parameters $h=1$ eV, $\Delta=1.5$ eV (gap 3 eV), $a=2$ \AA\ and $\kappa=0.1$, with $\hbar=0.65821$ eV\,fs. Then $W=\sqrt{2.25+4}=2.5$ eV and
\begin{equation}
v_{\max}=\frac{2\ \text{\AA}\times1\ \text{eV}}{0.65821\ \text{eV\,fs}}=3.04\ \text{\AA/fs}=0.139\ \text{a.u.}
\end{equation}
From $\sinh q=0.75$ follows $q=\ln2$ per site, or $0.3466$ \AA$^{-1}$. The remaining numbers come from an open chain of 800 sites kicked at its centre, with $P_0$ and $U$ built from the full diagonalization of $H$; the front needs $800/3.04=263$ fs to reach an end. The central row of $P_0$ has 33 elements above $10^{-6}$, reaching 32 \AA, the whole matrix has 26128, and $p=0.88107$. So $F^2=8\sin^2(0.05)\times0.88107\times0.11893=2.094\times10^{-3}$, and for $\tau=5\times10^{-4}$ the bound is $F^2/\tau^2=8376$. In the table $L=2v_{\max}t/a$, $n_{99}$ holds 99\% of $F^2$, and the last column is the fraction of $F^2$ in elements below $5\times10^{-4}$.
\begin{center}
\begin{tabular}{rrrrrr}
$t$ (fs) & $L^2$ & $n_{99}$ & $n_{10^{-6}}$ & $n_{5\times10^{-4}}$ & lost\\
25 & 5770 & 6386 & 11973 & 2512 & 0.211\\
50 & 23082 & 22795 & 36637 & 1716 & 0.651\\
100 & 92327 & 83370 & 122413 & 288 & 0.952\\
200 & 369308 & 318832 & 436117 & 0 & 1.000
\end{tabular}
\end{center}
With the tight threshold the full $P(200\ \text{fs})$ has 441084 elements above $10^{-6}$, which is 17 times the ground-state count and 69\% of the $800^2$ entries. With the loose one the count falls from each time shown to the next, after a rise that began earlier: at $t=0$, (\ref{dP}) confines $\delta P$ to row and column 0 with off-diagonal moduli $|\alpha||(P_0)_{0j}|$ and $|\alpha|<1$, which allows fewer than $2\times33$ elements. The scale is set by $F/L$, the root-mean-square element if all weight lay in the square: $0.0458/76.0=6.0\times10^{-4}$ at 25 fs and $0.0458/607.7=7.5\times10^{-5}$ at 200 fs.

The $t^2$ law is approached slowly. From 100 to 200 fs $n_{99}$ grows by 3.82 rather than 4, and $n_{99}/L^2$ drifts from 1.107 to 0.863 over the table. The calculation does not isolate the cause of the drift. The largest element within $0.8\,v_{\max}t$ goes from $3.88\times10^{-4}$ to $1.95\times10^{-4}$ over the last doubling, consistent with the leading-order $1/t$ fall; the two earlier doublings give only factors of 1.6 and 1.8.

At 200 fs, $v_{\max}t=303.9$ sites and $\ell=607.7^{1/3}=8.47$, so the peak is predicted at $303.9-8.6=295.2$ sites (unrounded inputs), or 590 \AA. The row weight $\sum_i|\delta P_{ij}|^2$, smoothed by a Gaussian of standard deviation three sites, peaks at 592 \AA. Within $0.8\,v_{\max}t$ the largest ratio of $|\chi_j|$ to the envelope (\ref{env}) is 1.000, and 1.002 for $\psi$; the envelope is a leading-order form and can be exceeded slightly. The weight of $\phi$ within $0.5\,v_{\max}t$ is 0.330 against $1/3$, and within $0.9\,v_{\max}t$ it is 0.701 against 0.713. Outside, take $\mu=0.3$ per site. The series gives $g\approx0.3+\tfrac23(0.027)=0.318$ eV, and maximizing on a grid of 2048 $k$ points gives $g=0.3183$ eV and $C_v=1.220$. At $j=365$ (730 \AA), with $t/\hbar=303.85$ eV$^{-1}$, the exponent is $-109.5+96.72=-12.78$ and the bound is $1.220\,e^{-12.78}\approx3.4\times10^{-6}$. The amplitude itself is $3.8\times10^{-8}$, well under the bound.

Changing the gap at fixed $h$ and $a$, and propagating until $v_{\max}t$ is 300 sites, the speed $a\sqrt{2\langle j^2\rangle}/t$ of (\ref{arc}) is 4.745, 3.039 and 1.435 \AA/fs for gaps of 1, 3 and 8 eV, equal to $a(W-\Delta)/\hbar$ at these digits. An eightfold gap reduces the speed by a factor of 3.3.

\section{What survives and where the result stops}

Q: Then the response cannot be stored cheaply?

A: Here it can, though not by dropping elements. Equation (\ref{dP}) has its range in the span of $\phi$ and $\chi$, so its rank is at most two. At 200 fs two vectors cut to the 607 sites of the cone, 1214 complex numbers, hold 93\% of $F^2$, the rest lying in the Airy fringe outside. Extended to 623 sites, 1246 numbers, they hold the same 99\% as the 318832 elements. This rests on a fixed $H$ and a kick of finite support. For a kick on $m$ sites, $\mathcal K-1$ has rank at most $m$, the range of $\delta P$ lies in the span of the $m$ propagated site states and their valence parts, and the rank is at most $2m$.

Q: An absorption spectrum uses a uniform dipole kick. There the density has no front.

A: The density matrix has one, in $i-j$. Let $\mathcal K=e^{-i\lambda x}$ with $x|j\rangle=j|j\rangle$. Then $\mathcal K^\dagger|k\rangle=|k+\lambda\rangle$, so the $2\times2$ block of $\mathcal KP_0\mathcal K^\dagger$ at $k$ is $P_0(k+\lambda)$. With the band projectors $\Pi_{v},\Pi_c$ at $k$, $U=e^{iEt}\Pi_v+e^{-iEt}\Pi_c$, and
\begin{equation}
P(k,t)=\sum_{n=v,c}\Pi_nP_0(k+\lambda)\Pi_n+\big[e^{-2iEt}\,\Pi_cP_0(k+\lambda)\Pi_v+\text{h.c.}\big].
\end{equation}
The element $P_{ij}$ is the $k$ integral of this with $e^{ik(i-j)}$ and parity signs. The static part is analytic in a strip and stays short-ranged. The other has the phase $k(i-j)\mp2Et$, which is the earlier problem with $t\to2t$: electron and hole at the same $k$ move with opposite velocities. The front is at $|i-j|=2v_{\max}t$ with $\ell=(4v_{\max}t)^{1/3}$. Every row widens, so storage at fixed relative accuracy goes as $Nt$ while $4v_{\max}t<N$, and the rank grows with $N$ because each block contributes. For $\lambda=0.005$ \AA$^{-1}$ the smoothed peak in the central row lies at 290 \AA\ at 50 fs and 592 \AA\ at 100 fs, against the Airy values 290 and 590 \AA, and the row holds 353 and 663 elements above $10^{-6}$ in place of 33. At fixed relative accuracy of the response, site-basis storage remains linear in $N$ at fixed $t$, with a prefactor proportional to $t$ at large $t$. The count above a fixed threshold follows this only while the spreading elements stay above the threshold.

Q: When would my expectation hold?

A: In this model it holds at $h=0$, where the bands are flat and $v_{\max}=0$. If $\delta P$ is thresholded separately from $P_0$, it also holds, in an empty sense, whenever no element of $\delta P$ exceeds the drop threshold, as for $F<\tau$ or at late times, because the response is then discarded. If the threshold is applied to $P(t)$ itself, even a smaller $\delta P$ can carry elements of $P_0$ that lie close to the threshold across it, so the pattern can still change slightly. At fixed relative accuracy of the response it can otherwise hold only roughly and at early times: inside the cone of the local kick the separation $|i-j|$ reaches $2v_{\max}t$, which equals the ground-state range of 32 \AA\ at $32/(2\times3.04)\approx5$ fs. A larger gap lowers $v_{\max}$ but also shortens the ground-state range, so it need not lengthen this time. The estimate leaves out the tails beyond the cone and is generous: elements above $10^{-6}$ appear at separations beyond 32 \AA\ by 2 fs, and at 5 fs the largest of them is $1.55\times10^{-3}$. The derivation used Bloch states throughout, so it says nothing about disordered systems with localized states. It also used a fixed $H$. If $H$ responds to $\delta P$, the propagator no longer commutes with $P_0$, (\ref{dP}) is lost, and the velocities would have to be found anew from the coupled equations.
